# Why the shared proton in isolated H3O2- is centred: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Why the shared proton of H3O2- is centred despite a classical double well.

Result under test: at fixed O-O distance R, the ground-state proton density
has one central peak when the proton level e0 lies above the barrier top
V(R,0), and two peaks when it lies below. For H3O2- the level lies above.
R: O-O distance; x: proton offset from the O-O midpoint. Lengths in bohr (a0).
Rydberg units: kinetic energy = -(1/mass) d2/dx2, mass in electron masses.
Surface: Hartree-Fock + scale * MP2 correlation; the scale comes from CCSD(T).
"""
import numpy as np
from numpy.polynomial import polynomial as poly
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
RY_EV = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] * 1e10
U_ME = const.atomic_mass / const.m_e
MASS_O, MASS_H, MASS_D = 15.995, 1.008, 2.014      # atomic masses in u
FREE_OH, ANGLE, TORSION = 1.82, np.radians(103.0), np.radians(105.0)


def molecule(R, x, d_angle_a=0.0, d_angle_b=0.0, y=0.0, z=0.0):
    """Shared H near the O-O axis; terminal OH groups related by a C2 axis."""
    ta, tb, half = ANGLE + d_angle_a, ANGLE + d_angle_b, TORSION / 2
    h_a = (-R/2 + FREE_OH*np.cos(ta), FREE_OH*np.sin(ta)*np.cos(half),
           FREE_OH*np.sin(ta)*np.sin(half))
    h_b = (R/2 - FREE_OH*np.cos(tb), FREE_OH*np.sin(tb)*np.cos(half),
           -FREE_OH*np.sin(tb)*np.sin(half))
    atoms = [("O", (-R/2, 0.0, 0.0)), ("O", (R/2, 0.0, 0.0)),
             ("H", (x, y, z)), ("H", h_a), ("H", h_b)]
    return gto.M(atom=atoms, unit="Bohr", charge=-1, verbose=0,
                 basis={"O": "aug-cc-pvdz", "H": "cc-pvdz"})


last_density = [None]


def fitted_energies(*geometry):
    """Density-fitted HF energy and frozen-core MP2 correlation, in Ry."""
    mf = scf.RHF(molecule(*geometry)).density_fit()
    mf.kernel(dm0=last_density[0])
    assert mf.converged
    last_density[0] = np.asarray(mf.make_rdm1())
    three = lib.unpack_tril(np.vstack([b for b in mf.with_df.loop()]))
    occ, vir = mf.mo_coeff[:, 2:9], mf.mo_coeff[:, 9:]
    ov = np.einsum("Lpq,pi,qa->Lia", three, occ, vir, optimize=True)
    g = np.tensordot(ov, ov, axes=(0, 0))
    gap = mf.mo_energy[2:9, None] - mf.mo_energy[None, 9:]
    denom = gap[:, :, None, None] + gap[None, None, :, :]
    corr = np.sum(g * (2*g - g.transpose(0, 3, 2, 1)) / denom)
    return 2*mf.e_tot, 2*corr


def reference_energies(R, x):
    """Conventional HF, MP2 correlation and total CCSD(T), in Ry."""
    mf = scf.RHF(molecule(R, x)).run()
    corr = mp.MP2(mf, frozen=2).kernel()[0]
    cluster = cc.CCSD(mf, frozen=2)
    cluster.conv_tol, cluster.conv_tol_normt = 1e-6, 1e-4
    cluster.kernel()
    assert mf.converged and cluster.converged
    return 2*np.array([mf.e_tot, corr, cluster.e_tot + cluster.ccsd_t()])


# Smooth surface: two O-H Morse curves carry the steep walls, and a polynomial
# even in x interpolates what remains of the computed energies.
R_MID, R_HALF, R_WALL = 4.76, 0.52, 1.40


def morse_pair(R, x):
    def one(r):
        return 0.36 * (1 - np.exp(-1.2*(r - 1.82)))**2
    return one(R/2 + x) + one(R/2 - x)


s_nodes = np.cos((2*np.arange(6) + 1) * np.pi / 12)
u_nodes = np.abs(np.cos((2*np.arange(5) + 1) * np.pi / 18))
u_nodes[-1] = 0.0
hf_table, corr_table = np.zeros((6, 5)), np.zeros((6, 5))
for i, s in enumerate(s_nodes):
    R = R_MID + R_HALF*s
    for j, u in enumerate(u_nodes):
        x = u * (R/2 - R_WALL)
        hf, corr = fitted_energies(R, x)
        hf_table[i, j], corr_table[i, j] = hf - morse_pair(R, x), corr
hf_table -= hf_table[2, 4]
corr_table -= corr_table[2, 4]
inv_s = np.linalg.inv(poly.polyvander(s_nodes, 5))
inv_u = np.linalg.inv(poly.polyvander(u_nodes**2, 4))
hf_coef, corr_coef = (inv_s @ t @ inv_u.T for t in (hf_table, corr_table))


def surface(R, x, scale):
    R, x = np.broadcast_arrays(np.asarray(R, float), np.asarray(x, float))
    s = (R - R_MID) / R_HALF
    v = np.minimum((x / (R/2 - R_WALL))**2, 1.0)
    return (morse_pair(R, x) + poly.polyval2d(s, v, hf_coef)
            + scale * poly.polyval2d(s, v, corr_coef))


# Correlation scale from CCSD(T), and a third geometry as a check.
checks = [(4.62, 0.0), (4.73, 0.36), (4.95, 0.56)]
ref = np.array([reference_energies(*p) for p in checks])
diff = ref - ref[0]
scale = (diff[1, 2] - diff[1, 0]) / diff[1, 1]
assert 0.5 < scale < 1.3
surface_error = max(abs(surface(*checks[k], 1.0) - surface(*checks[0], 1.0)
                        - diff[k, 0] - diff[k, 1]) for k in (1, 2))
# Interpolation plus density fitting must stay far below the level spacing.
assert surface_error < 1.5e-4
cc_residual = diff[2, 2] - diff[2, 0] - scale*diff[2, 1]


def kinetic(n, step, mass):
    k = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(k == 0, 1, k)
    t = np.where(k == 0, np.pi**2/3, 2.0*(-1.0)**np.abs(k)/safe**2)
    return t / (mass * step**2)


def masses(shared):
    group = (MASS_O + MASS_H) * U_ME
    m = shared * U_ME
    return 2*group*m/(2*group + m), group/2


mu_x, mu_R = masses(MASS_H)
x_line = np.linspace(-1.24, 1.24, 125)
dx, mid = x_line[1] - x_line[0], 62


def proton(R, mass, c):
    """Ground level, barrier-top energy and wavefunction at fixed R."""
    v = surface(R, x_line, c)
    e, psi = eigh(kinetic(125, dx, mass) + np.diag(v), subset_by_index=[0, 0])
    psi = psi[:, 0] * np.sign(psi[:, 0].sum())
    return e[0], v[mid], psi


def classical(c):
    """Minimum (R, x), relaxed barrier, fixed-R barrier, minimum energy."""
    opt = minimize(lambda p: float(surface(p[0], p[1], c)), [4.75, 0.4],
                   method="Nelder-Mead", bounds=[(4.26, 5.26), (0.0, 1.0)],
                   options={"xatol": 1e-6, "fatol": 1e-11})
    top = minimize_scalar(lambda r: float(surface(r, 0.0, c)),
                          bounds=(4.26, 5.26), method="bounded")
    fixed = float(surface(opt.x[0], 0.0, c)) - opt.fun
    return opt.x[0], opt.x[1], top.fun - opt.fun, fixed, opt.fun, top.x


R_min, x_min, relaxed, fixed, v_min, R_top = classical(scale)
assert x_min > 0.1 and relaxed > 2e-5          # a true classical double well
e0, v_top, psi = proton(R_min, mu_x, scale)
margin = e0 - v_top
assert margin > 0 and np.argmax(psi) == mid
assert abs(cc_residual) < margin

# Curvature of the computed wavefunction against the level-barrier difference.
curvature = (-psi[mid-2] + 16*psi[mid-1] - 30*psi[mid] + 16*psi[mid+1]
             - psi[mid+2]) / (12*dx**2*psi[mid])
assert abs(curvature + mu_x*margin) < 1e-3*abs(curvature)


# Critical O-O distance: energy crossing versus change of density shape.
def level_gap(R):
    e, v, _ = proton(R, mu_x, scale)
    return e - v


def shape_gap(R):
    p = proton(R, mu_x, scale)[2]
    return p[mid]/p[mid+1] - 1


R_crit = brentq(level_gap, 4.6, 5.27, xtol=1e-7)
R_shape = brentq(shape_gap, 4.6, 5.27, xtol=1e-7)
assert abs(R_crit - R_shape) < 2e-3

# Same classical potential, heavier particle: the level sinks, density splits.
def mass_gap(factor):
    e, v, _ = proton(R_min, factor*mu_x, scale)
    return e - v


mass_factor = brentq(mass_gap, 1.0, 3000.0, xtol=1e-5)
heavy = proton(R_min, 3*mass_factor*mu_x, scale)[2]**2
light = proton(R_min, mass_factor*mu_x/3, scale)[2]**2
assert heavy[mid] < 0.99*heavy.max() and np.argmax(light) == mid
e_D, top_D, _ = proton(R_min, masses(MASS_D)[0], scale)

# Coupled motion of the proton and the O-O distance.
x_grid, R_grid = np.linspace(-1.2, 1.2, 31), np.linspace(4.24, 5.28, 27)
v2 = surface(R_grid[:, None], x_grid[None, :], scale)
h2 = (np.kron(kinetic(27, R_grid[1]-R_grid[0], mu_R), np.eye(31))
      + np.kron(np.eye(27), kinetic(31, x_grid[1]-x_grid[0], mu_x))
      + np.diag(v2.ravel()))
levels, states = eigh(h2, subset_by_index=[0, 7])
states = states.T.reshape(-1, 27, 31)
density = states[0]**2
rho_x, rho_R = density.sum(axis=0), density.sum(axis=1)
assert np.argmax(rho_x) == 15 and np.all(np.diff(rho_x[15:]) < 1e-10)
parity = np.array([np.sum(s*s[:, ::-1]) for s in states])
odd = levels[np.where(parity < 0)[0][0]] - levels[0]
first = levels[1] - levels[0]
mean_R = rho_R @ R_grid
rms_R = np.sqrt(rho_R @ (R_grid-mean_R)**2)
rms_x = np.sqrt(rho_x @ x_grid**2)
cumulative = np.cumsum(rho_R) - rho_R/2
beyond = 1 - np.interp(R_crit, R_grid, cumulative)


# Neglected deformations: terminal angles and off-axis proton displacement.
def deformation(x, directions):
    def energy(d):
        hf, corr = fitted_energies(R_min, x, *d)
        return hf + scale*corr
    base, gain, transverse = energy(np.zeros(4)), 0.0, 0.0
    for direction in np.array(directions, float):
        off_axis = direction[2:].any()
        h = 0.06 if off_axis else 0.05
        plus, minus = energy(h*direction), energy(-h*direction)
        slope, k = (plus-minus)/(2*h), (plus+minus-2*base)/h**2
        assert k > 0
        gain += slope**2/(2*k)
        if off_axis:
            transverse += 0.5*np.sqrt(2*k/mu_x)
    return gain, transverse


gain_well, zpe_well = deformation(x_min, np.eye(4))
gain_top, zpe_top = deformation(0.0, [[1, 1, 0, 0], [0, 0, 1, 0], [0, 0, 0, 1]])
frame_shift, zpe_shift = gain_well - gain_top, zpe_top - zpe_well
safe_margin = margin - frame_shift - zpe_shift
assert safe_margin > 0
kT = const.k*300/const.e/RY_EV


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


def energy_line(label, value):
    show(label, 1e3*value, "mRy")


print("H3O2-, aug-cc-pVDZ on O, cc-pVDZ on H; frozen O 1s cores")
print(f"Masses O, H, D: {MASS_O}, {MASS_H}, {MASS_D} u")
show("Terminal O-H length", FREE_OH, "a0", 2)
print(f"Terminal angle, torsion: {np.degrees(ANGLE):.0f}, "
      f"{np.degrees(TORSION):.0f} degrees")
show("Reduced mass for x", mu_x, "electron masses", 1)
show("Reduced mass for R", mu_R, "electron masses", 1)
for k, name in ((1, "second"), (2, "third")):
    print(f"CCSD(T) {name} minus first geometry: {1e3*diff[k, 2]:.3f} mRy")
print("CCSD(T) geometries (R, x) in a0:", checks)
show("MP2 correlation scale", scale, "(no unit)", 4)
energy_line("Largest MP2 surface error at check geometries", surface_error)
energy_line("CCSD(T) minus scaled surface, third geometry", cc_residual)
show("Classical minimum, R", R_min, "a0")
show("Classical minimum, |x|", x_min, "a0")
show("O-O distance at relaxed barrier top", R_top, "a0")
energy_line("Relaxed classical barrier", relaxed)
show("Relaxed classical barrier", 1e3*relaxed*RY_EV, "meV", 2)
energy_line("Barrier at R of the minimum", fixed)
show("Barrier at R of the minimum", 1e3*fixed*RY_EV, "meV", 2)
energy_line("Proton level above well bottom, same R", e0 - v_min)
show("Proton level above well bottom", 1e3*(e0-v_min)*RY_EV, "meV", 2)
energy_line("Proton level above barrier top", margin)
show("psi''/psi at midpoint, numerical", curvature, "a0^-2")
show("mass*(V_top-e0)", -mu_x*margin, "a0^-2")
energy_line("Deuteron level above barrier top", e_D - top_D)
show("Critical mass / proton reduced mass", mass_factor, "(no unit)", 2)
show("Centre/peak density at 3 x critical mass", heavy[mid]/heavy.max(), "(no unit)")
show("Critical R from energy", R_crit, "a0", 4)
show("Critical R from density shape", R_shape, "a0", 4)
show("Critical R", R_crit*BOHR_A, "angstrom")
show("2D ground state, mean R", mean_R, "a0")
show("2D ground state, rms spread of R", rms_R, "a0")
show("2D ground state, rms x", rms_x, "a0")
show("Probability of R above critical R", 100*beyond, "percent", 2)
show("2D density at |x| = 0.4 a0 / centre", rho_x[20]/rho_x[15], "(no unit)")
energy_line("2D ground level above classical minimum", levels[0] - v_min)
energy_line("2D first excitation", first)
energy_line("2D first x-odd excitation", odd)
for name, c in (("Hartree-Fock", 0.0), ("Unscaled MP2", 1.0)):
    r, x, b, f, _, _ = classical(c)
    e, top, _ = proton(r, mu_x, c)
    print(f"{name}: R {r:.3f} a0, |x| {x:.3f} a0")
    print(f"  relaxed barrier {1e3*b:.3f}, fixed-R barrier {1e3*f:.3f}, "
          f"level above top {1e3*(e-top):.3f} mRy")
energy_line("Barrier change, frame relaxation without mode couplings", frame_shift)
energy_line("Barrier change, harmonic transverse zero-point energy", zpe_shift)
energy_line("Level above top after both changes, level held fixed", safe_margin)
energy_line("kT at 300 K", kT)
show("Boltzmann factor, first excitation, 300 K", np.exp(-first/kT), "(no unit)", 4)
show("Boltzmann factor, first x-odd excitation", np.exp(-odd/kT), "(no unit)", 4)
print("checks complete")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 113, in <module>
    assert surface_error < 1.5e-4
           ^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: H3O2- has 20 electrons and therefore ten occupied orbitals, but the program's own density-fitted MP2 routine stopped at nine and treated the highest occupied orbital as empty. The surface's correlation energies were therefore wrong, and the comparison with the separate conventional MP2 calculation caught this. The number of occupied orbitals is now taken from the molecule's electron count. No tested quantity or tolerance changes; some assertions now also report their values if they fail.

Diff:

```diff
@@ -21,4 +21,5 @@
 MASS_O, MASS_H, MASS_D = 15.995, 1.008, 2.014      # atomic masses in u
 FREE_OH, ANGLE, TORSION = 1.82, np.radians(103.0), np.radians(105.0)
+CORES = 2                                          # the two oxygen 1s orbitals
 
 
@@ -41,13 +42,15 @@
 def fitted_energies(*geometry):
     """Density-fitted HF energy and frozen-core MP2 correlation, in Ry."""
-    mf = scf.RHF(molecule(*geometry)).density_fit()
+    mol = molecule(*geometry)
+    n_occ = mol.nelectron // 2
+    mf = scf.RHF(mol).density_fit()
     mf.kernel(dm0=last_density[0])
     assert mf.converged
     last_density[0] = np.asarray(mf.make_rdm1())
     three = lib.unpack_tril(np.vstack([b for b in mf.with_df.loop()]))
-    occ, vir = mf.mo_coeff[:, 2:9], mf.mo_coeff[:, 9:]
+    occ, vir = mf.mo_coeff[:, CORES:n_occ], mf.mo_coeff[:, n_occ:]
     ov = np.einsum("Lpq,pi,qa->Lia", three, occ, vir, optimize=True)
     g = np.tensordot(ov, ov, axes=(0, 0))
-    gap = mf.mo_energy[2:9, None] - mf.mo_energy[None, 9:]
+    gap = mf.mo_energy[CORES:n_occ, None] - mf.mo_energy[None, n_occ:]
     denom = gap[:, :, None, None] + gap[None, None, :, :]
     corr = np.sum(g * (2*g - g.transpose(0, 3, 2, 1)) / denom)
@@ -58,6 +61,6 @@
     """Conventional HF, MP2 correlation and total CCSD(T), in Ry."""
     mf = scf.RHF(molecule(R, x)).run()
-    corr = mp.MP2(mf, frozen=2).kernel()[0]
-    cluster = cc.CCSD(mf, frozen=2)
+    corr = mp.MP2(mf, frozen=CORES).kernel()[0]
+    cluster = cc.CCSD(mf, frozen=CORES)
     cluster.conv_tol, cluster.conv_tol_normt = 1e-6, 1e-4
     cluster.kernel()
@@ -107,9 +110,9 @@
 diff = ref - ref[0]
 scale = (diff[1, 2] - diff[1, 0]) / diff[1, 1]
-assert 0.5 < scale < 1.3
+assert 0.5 < scale < 1.3, (scale, diff)
 surface_error = max(abs(surface(*checks[k], 1.0) - surface(*checks[0], 1.0)
                         - diff[k, 0] - diff[k, 1]) for k in (1, 2))
 # Interpolation plus density fitting must stay far below the level spacing.
-assert surface_error < 1.5e-4
+assert surface_error < 1.5e-4, surface_error
 cc_residual = diff[2, 2] - diff[2, 0] - scale*diff[2, 1]
 
@@ -153,9 +156,10 @@
 
 R_min, x_min, relaxed, fixed, v_min, R_top = classical(scale)
-assert x_min > 0.1 and relaxed > 2e-5          # a true classical double well
+# A true classical double well must exist.
+assert x_min > 0.1 and relaxed > 2e-5, (R_min, x_min, relaxed, scale)
 e0, v_top, psi = proton(R_min, mu_x, scale)
 margin = e0 - v_top
-assert margin > 0 and np.argmax(psi) == mid
-assert abs(cc_residual) < margin
+assert margin > 0 and np.argmax(psi) == mid, margin
+assert abs(cc_residual) < margin, (cc_residual, margin)
 
 # Curvature of the computed wavefunction against the level-barrier difference.
@@ -224,5 +228,5 @@
         plus, minus = energy(h*direction), energy(-h*direction)
         slope, k = (plus-minus)/(2*h), (plus+minus-2*base)/h**2
-        assert k > 0
+        assert k > 0, (x, direction, k)
         gain += slope**2/(2*k)
         if off_axis:
@@ -235,5 +239,5 @@
 frame_shift, zpe_shift = gain_well - gain_top, zpe_top - zpe_well
 safe_margin = margin - frame_shift - zpe_shift
-assert safe_margin > 0
+assert safe_margin > 0, (margin, frame_shift, zpe_shift)
 kT = const.k*300/const.e/RY_EV
 
```

Output now:

```
H3O2-, aug-cc-pVDZ on O, cc-pVDZ on H; frozen O 1s cores
Masses O, H, D: 15.995, 1.008, 2.014 u
Terminal O-H length: 1.82 a0
Terminal angle, torsion: 103, 105 degrees
Reduced mass for x: 1784.6 electron masses
Reduced mass for R: 15497.3 electron masses
CCSD(T) second minus first geometry: -0.765 mRy
CCSD(T) third minus first geometry: 1.545 mRy
CCSD(T) geometries (R, x) in a0: [(4.62, 0.0), (4.73, 0.36), (4.95, 0.56)]
MP2 correlation scale: 0.8688 (no unit)
Largest MP2 surface error at check geometries: 0.031 mRy
CCSD(T) minus scaled surface, third geometry: 0.105 mRy
Classical minimum, R: 4.748 a0
Classical minimum, |x|: 0.327 a0
O-O distance at relaxed barrier top: 4.628 a0
Relaxed classical barrier: 1.029 mRy
Relaxed classical barrier: 14.00 meV
Barrier at R of the minimum: 2.561 mRy
Barrier at R of the minimum: 34.84 meV
Proton level above well bottom, same R: 4.204 mRy
Proton level above well bottom: 57.21 meV
Proton level above barrier top: 1.644 mRy
psi''/psi at midpoint, numerical: -2.934 a0^-2
mass*(V_top-e0): -2.934 a0^-2
Deuteron level above barrier top: 0.471 mRy
Critical mass / proton reduced mass: 2.91 (no unit)
Centre/peak density at 3 x critical mass: 0.737 (no unit)
Critical R from energy: 4.8351 a0
Critical R from density shape: 4.8353 a0
Critical R: 2.559 angstrom
2D ground state, mean R: 4.724 a0
2D ground state, rms spread of R: 0.117 a0
2D ground state, rms x: 0.263 a0
Probability of R above critical R: 17.50 percent
2D density at |x| = 0.4 a0 / centre: 0.402 (no unit)
2D ground level above classical minimum: 6.507 mRy
2D first excitation: 4.597 mRy
2D first x-odd excitation: 6.808 mRy
Hartree-Fock: R 4.871 a0, |x| 0.524 a0
  relaxed barrier 6.589, fixed-R barrier 17.353, level above top -7.399 mRy
Unscaled MP2: R 4.728 a0, |x| 0.281 a0
  relaxed barrier 0.562, fixed-R barrier 1.385, level above top 2.489 mRy
Barrier change, frame relaxation without mode couplings: 0.224 mRy
Barrier change, harmonic transverse zero-point energy: 0.787 mRy
Level above top after both changes, level held fixed: 0.633 mRy
kT at 300 K: 1.900 mRy
Boltzmann factor, first excitation, 300 K: 0.0890 (no unit)
Boltzmann factor, first x-odd excitation: 0.0278 (no unit)
checks complete
```
